# Why Reset Current Follows Set Compliance in Bipolar Oxide Cells

A bipolar oxide memory cell is switched on by a voltage that makes a conducting filament grow through the oxide. An external limiter, the compliance, keeps the current from exceeding a chosen value $I_C$. To switch the cell off, the polarity is reversed and the voltage is raised until the filament begins to dissolve and the current passes through a maximum $I_R$. In many such cells $I_R$ is close to $I_C$, even when $I_C$ is changed tenfold. No limiter acts during reset, so the filament itself must carry a record of the earlier current.

The record is its resistance. If growth at fixed current becomes negligible once the cell voltage has fallen to some value $V_C$, the filament is left with $R=V_C/I_C$. If dissolution sets in at a voltage of magnitude $V_R$, the reset current is about

$$I_R\approx\frac{V_R}{R}=\frac{V_R}{V_C}\,I_C .$$

What needs explaining is why $V_C$ hardly depends on the filament's size, and why $V_R$ lies near it.

## Voltage sets the temperature

Take the filament to be an ohmic cylinder of length $L$, diameter $d$, resistivity $\rho$ and thermal conductivity $k$. Its ends are held at $T_0$, and heat leaves through the ends alone. Here $V$ is the magnitude of the voltage across the cell itself, without any series resistor. The resistance is

$$R=\frac{4\rho L}{\pi d^2}.$$

The current density is $j=V/(\rho L)$, so the steady heat equation $kT''+\rho j^2=0$ becomes $T''=-V^2/(\rho kL^2)$. With $T=T_0$ at $x=0$ and $x=L$,

$$T(x)=T_0+\frac{V^2}{2\rho kL^2}\,x(L-x).$$

At the midpoint $x(L-x)=L^2/4$, and the peak temperature is

$$T=T_0+\frac{V^2}{8\rho k}.$$

The diameter has cancelled. A wide filament dissipates more power at a given voltage, but conducts heat away better in the same proportion.

## One rate for growth and dissolution

Ions hop a distance $a$ over a barrier $E$ with attempt frequency $\nu$. The field lowers the barrier by $qaV/(2L)$ for hops along the force and raises it by the same amount for hops against it. With $x=qaV/(2Lk_BT)$ from here on, the net drift speed is

$$r=a\nu e^{-E/k_BT}\left(e^{x}-e^{-x}\right)=2a\nu e^{-E/k_BT}\sinh x .$$

Reversing the voltage reverses the drift but leaves its speed unchanged, because the temperature depends on $V^2$. The model's closure is that the diameter grows at the rate $r$ in set and shrinks at the rate $r$ in reset, with $T$ taken at its peak. This assumes an ample supply of ions and equal kinetics in both directions. It describes the onset of reset, not the later opening of a gap.

The steepness of the rate is measured by $n=d\ln r/d\ln V$. Since $T-T_0\propto V^2$,

$$\frac{d\ln T}{d\ln V}=\frac{2(T-T_0)}{T}\equiv\tau .$$

The term $-E/k_BT$ in $\ln r$ therefore contributes $(E/k_BT)\tau$. As $x\propto V/T$, its logarithmic slope is $1-\tau$, while $d\ln\sinh x/d\ln x=x\coth x$. Hence

$$n=\frac{E}{k_BT}\,\tau+x\coth x\,(1-\tau).$$

For a numerical case, take $L=10$ nm, $\rho=400\ \mu\Omega\,$cm, $k=20$ W/(m K), $T_0=300$ K, $E=1.3$ eV, $a=0.3$ nm and $\nu=10^{13}$ Hz. At $V=0.378$ V, which will turn out to be the final set voltage at 1 mA, the temperature is 523 K. Then $E/k_BT=28.8$, $\tau=0.853$ and $x=0.126$, which give $n\approx24.7$. A 10% change of voltage changes the rate by roughly a factor of ten. Most of this steepness comes from Joule heating.

## Why growth seems to stop

Let the limiter hold the current at $I_C$ from the moment when the cell voltage is $V_0$. From $V=I_CR$,

$$d=\left(\frac{4\rho LI_C}{\pi V}\right)^{1/2},\qquad
\frac{dd}{dt}=-\frac{d}{2V}\frac{dV}{dt}=r .$$

Growth lowers the voltage, which cools the filament and slows the growth. Solving for $dt$ and integrating over the hold time $t_s$ gives

$$t_s=\int_{V_C}^{V_0}\frac{d(V)}{2V\,r(V)}\,dV .$$

The integrand is largest at the lower end, where $r$ is smallest. Near that end write $r=r_C(V/V_C)^n$ with constant $n$, and $d=d_C(V/V_C)^{-1/2}$. With $u=V/V_C$,

$$t_s=\frac{d_C}{2r_C}\int_1^{V_0/V_C}u^{-n-3/2}\,du
=\frac{d_C}{(2n+1)r_C}\left[1-\left(\frac{V_C}{V_0}\right)^{n+1/2}\right].$$

For large $n$ and $V_0$ well above $V_C$ the last term is negligible, so

$$r_C\,t_s=\frac{d_C}{2n+1}.$$

This condition defines the critical voltage. It is not a threshold below which ions are immobile: it depends on the hold time. Inserting $r_C\propto V_C^n$ and $d_C\propto(I_C/V_C)^{1/2}$ gives $V_C^{\,n+1/2}\,t_s\propto I_C^{1/2}$, or

$$V_C\propto I_C^{1/(2n+1)}\,t_s^{-1/(n+1/2)} .$$

With $n\approx25$, ten times the current raises $V_C$ by about 5%, and ten times the hold time lowers it by about 9%. For this filament, cooled through ends held at $T_0$, the resistance is therefore nearly proportional to $1/I_C$.

## When reset becomes visible

Now reverse the polarity and raise the magnitude as $V=\beta t$. The current is proportional to $Vd^2$, so at its maximum

$$\frac{d\ln I}{dt}=\frac{\beta}{V_R}-\frac{2r_R}{d_R}=0,
\qquad\text{or}\qquad \frac{r_RV_R}{\beta}=\frac{d_R}{2},$$

where $r_R$ and $d_R$ are the rate and diameter at the maximum. The diameter lost by then, with the same power law for $r$, is

$$d_C-d_R=\frac1\beta\int_0^{V_R}r\,dV=\frac{r_RV_R}{\beta(n+1)}=\frac{d_R}{2(n+1)},$$

and therefore

$$\frac{d_R}{d_C}=\frac{2n+2}{2n+3}.$$

For $n\approx25$ the filament has lost only 2% of its diameter when the current peaks.

Dividing the reset condition by the set condition gives

$$\left(\frac{V_R}{V_C}\right)^n=\frac{r_R}{r_C}
=\frac{\beta d_R}{2V_R}\,\frac{(2n+1)t_s}{d_C}
=\left(n+\tfrac12\right)\frac{\beta t_s}{V_R}\,\frac{n+1}{n+3/2}.$$

Multiplying both sides by $V_R/V_C$ and taking the root,

$$\frac{V_R}{V_C}=\left[\frac{(n+\frac12)(n+1)}{n+\frac32}\,\frac{\beta t_s}{V_C}\right]^{1/(n+1)} .$$

Because $I\propto Vd^2$ and the filament would carry $I_C$ at $V_C$ with diameter $d_C$,

$$\frac{I_R}{I_C}=\frac{V_R}{V_C}\left(\frac{2n+2}{2n+3}\right)^2 .$$

At fixed $\beta t_s/V_C$ the bracket grows in proportion to $n$, but its $(n+1)$th root tends to one. Equality of the currents is thus the limit of a very steep rate. The compliance current enters the ratio only through the weak variation of $V_C$, and of $n$ with it.

## The numbers

Let set be held for 1 s, starting from $V_0=1$ V, and let reset be ramped at 1 V/s. At 1 V the model gives a peak temperature of 1863 K, where constant material parameters are doubtful, but at 1 mA a start from 0.7 V leads to the same $V_C$. Integrating the growth and dissolution equations numerically with the full activated rate gives:

| $I_C$ (mA) | $V_C$ (V) | $R$ (Ω) | $V_R$ (V) | $I_R$ (mA) |
|---|---|---|---|---|
| 0.1 | 0.361 | 3612 | 0.425 | 0.113 |
| 0.3 | 0.369 | 1231 | 0.434 | 0.340 |
| 1.0 | 0.378 | 378 | 0.444 | 1.131 |

For the last row the closed form has the bracket $(25.25\times25.75/26.25)\times(1/0.378)=65.5$. Its root of order 25.75 is 1.176. Multiplying by $(51.5/52.5)^2=0.962$ gives $I_R/I_C=1.13$, in agreement with the integration.

The excess of 13% has a plain origin. At the end of set, the diameter grows by a fraction $1/[(2n+1)t_s]$, about 2% per second. At the reset peak it must shrink at the fractional rate $\beta/(2V_R)$, about 113% per second, to offset the rising voltage. The ion speed must be some fifty-six times higher, but with $n\approx25$ this takes only 17% more voltage. The slight loss of diameter takes back 4% of the current.

Steepness is what protects the ratio. If the ramp is made a hundred times faster with the set held fixed, a power-law rate with $n=22$ raises $I_R$ by $100^{1/23}=1.22$. With $n=2$ the factor is $100^{1/3}=4.64$.

## Where the rule fails

**Unequal times.** A set of 1 µs at 1 mA ends at $V_C=0.672$ V, because growth has had less time to proceed. A reset ramp of 1 V/s then gives $I_R/I_C=0.63$. A ramp of $10^6$ V/s, matched to the short set, brings the ratio back to 1.12. These fast cases run hot, 1006 K at the end of set and about 1290 K at the fast reset peak, and so short a set still remembers its start: from 0.7 V it ends at 0.660 V, with ratios of 0.64 and 1.15.

**Unequal kinetics.** If the 1 s set is kept but ions move ten times more slowly in reset, $V_R$ rises to 0.485 V and the current ratio to 1.24. A reset barrier higher by 0.1 eV gives 1.21.

**Current overshoot.** A capacitance $C$ in parallel with the cell, behind the limiter, can discharge through the growing filament. The cell voltage then obeys $C\,dV/dt=I_C-V/R$. For $I_C=0.1$ mA, starting from 1 V, integration gives a peak set current of 0.132 mA at 1 pF, yet $I_R$ stays at 0.113 mA. The pulse leaves a filament still narrower than the one that the 1 s hold will produce, so its effect is forgotten. At 100 pF the peak is 0.65 mA and the discharge itself makes the filament too wide. Growth cannot undo this, and $I_R$ becomes 0.335 mA, more than three times the compliance. The capacitances at which this happens are only indicative. They depend strongly on the starting voltage: from 0.7 V, even 100 pF leaves $I_R$ at 0.113 mA. The discharge from 1 V also begins at the high temperature where the constant parameters are doubtful, and at $R=10$ kΩ, close to the point-contact limit discussed below.

## Comparison with real cells

The parameters are rough values meant for the regime of a hafnium-oxide cell, where reset voltages are typically some tenths of a volt to about one volt. The heat flow is an uncertain input. The chosen $k$ is well above the electronic part expected from the Wiedemann–Franz law, about 3 W/(m K) at 523 K for this resistivity. With electronic conduction alone, $V_C$ at 1 mA drops from 0.378 to 0.147 V, while $I_R/I_C$ becomes 1.21 (a start at 1 V would here mean about 3200 K, but a start from 0.3 V gives the same values). Electrodes also warm up: spreading half the power from the filament's end into each electrode, with conductivity 50 W/(m K), lowers $V_C$ to 0.285 V and gives a ratio of 1.14. This treats the end as an isothermal disc of thermal resistance $1/(2k_ed)$, with $k_e$ the electrode conductivity; a two-dimensional heat-flow solution gives 0.279 V and the same ratio. Sideways loss into oxide of 1 W/(m K), cooled to 300 K at a distance $L$ from the filament, matters more for thin filaments. At 0.1 mA a purely radial loss raises $V_C$ from 0.361 to 0.390 V, with a ratio of 1.13; if the oxide is also cooled by the electrodes, $V_C$ reaches about 0.41 V with the same ratio. In these cases the voltages move much more than the current ratio, since set and reset share the same heat path. With electrode heating or sideways loss the diameter no longer cancels from the temperature, so $V_C$ depends more on size: with electrode heating it is 0.326 V at 0.1 mA and 0.285 V at 1 mA, and with both paths together about 0.37 and 0.29 V. Then $R$ follows $1/I_C$ only roughly, while $I_R/I_C$ stays at 1.13–1.14.

The ohmic cylinder has its own limit. When $R$ approaches $h/(2e^2)=12.9$ kΩ, conduction resembles that of a point contact. With $V_C=0.361$ V this happens near 28 µA, so the model should not be carried down to such compliance currents. Real filaments may also be tapered or dissolve at one narrow spot, which changes the relation between ion motion and resistance. Within the model's regime, a lower compliance lowers the reset current in proportion, provided that the hold time and the reset ramp are left unchanged and the parasitic capacitance is small enough for the hold to erase the overshoot.

Numbers in the example were calculated in double precision.
